# Debye's capture radius for oppositely charged diffusing defects

Take a fixed negative defect so small that it can be treated as a point, and surround it with mobile positive defects at uniform concentration \(c_\infty\). Each charge is one elementary charge \(e\), the medium has static permittivity \(\varepsilon\), and nothing screens the attraction. The force on a mobile defect at distance \(r\) is \(e^2/(4\pi\varepsilon r^2)\). By the Einstein relation a force \(F\) produces the drift velocity \(DF/kT\), where \(D\) is the diffusion coefficient, so the inward drift speed is

\[
u(r)=\frac{D}{kT}\,\frac{e^2}{4\pi\varepsilon r^2}=\frac{D r_c}{r^2},\qquad r_c=\frac{e^2}{4\pi\varepsilon kT}.
\]

The length \(r_c\) is the Onsager radius, the distance at which the attraction energy equals \(kT\). The number of defects crossing a sphere of radius \(r\) per unit time is

\[
4\pi r^2\,c_\infty\,u(r)=4\pi D r_c\,c_\infty .
\]

The radius has dropped out. As many defects enter any shell as leave it, so the uniform concentration persists. It has no gradient, so there is no diffusion current to add. The point sink therefore captures at the rate \(4\pi D r_c c_\infty\).

A neutral sink of finite radius \(a\) gives the opposite extreme. Now there is only diffusion, the steady profile is \(c_\infty(1-a/r)\), and the inward current is \(4\pi r^2D\,dc/dr=4\pi D a\,c_\infty\). Both results have the form \(4\pi DRc_\infty\), with \(R=r_c\) in one case and \(R=a\) in the other. The problem is to find \(R\) when both lengths are finite.

Let both partners move, with diffusion coefficients \(D_1\) and \(D_2\) and charge numbers \(z_1\) and \(z_2\) of opposite sign. Their interaction energy is

\[
V(r)=-kT\,\frac{r_c}{r},\qquad r_c=\frac{|z_1z_2|e^2}{4\pi\varepsilon kT}.
\]

Write \(v=V/kT\), and let the pair density \(f(\mathbf x_1,\mathbf x_2)\) depend only on \(\mathbf r=\mathbf x_1-\mathbf x_2\). The two particles obey

\[
\frac{\partial f}{\partial t}=\sum_{i=1}^{2}D_i\nabla_i\cdot\left(\nabla_i f+f\,\nabla_i v\right).
\]

On functions of \(\mathbf r\) we have \(\nabla_1=\nabla\) and \(\nabla_2=-\nabla\). Each term contains two gradients, so the minus signs cancel in pairs, and with \(f\) proportional to \(c(r)\)

\[
\frac{\partial c}{\partial t}=D\,\nabla\cdot\left(\nabla c+c\,\nabla v\right),\qquad D=D_1+D_2 .
\]

Here \(c\) is the concentration of one species around a member of the other, and \(c\to c_\infty\) far away. The equation assumes isotropic continuum diffusion, independent motion of the two partners apart from \(V\), and sinks so dilute that each pair can be treated alone.

Count the current \(J\) positive inward. Since \(dv/dr=r_c/r^2\),

\[
J=4\pi r^2D\left(\frac{dc}{dr}+c\,\frac{dv}{dr}\right)=4\pi D\left(r^2\frac{dc}{dr}+r_c\,c\right).
\]

In the steady state \(J\) is the same at every \(r\). To integrate this first-order equation, set \(\psi=c\,e^{-r_c/r}\), or \(c=\psi\,e^{r_c/r}\). Then

\[
\frac{dc}{dr}=e^{r_c/r}\left(\frac{d\psi}{dr}-\frac{r_c}{r^2}\psi\right),
\]

and the second term, multiplied by \(r^2\), cancels \(r_c c\). What remains is

\[
J=4\pi D\,r^2e^{r_c/r}\frac{d\psi}{dr},\qquad
\frac{d\psi}{dr}=\frac{J}{4\pi D}\,\frac{e^{-r_c/r}}{r^2}.
\]

Suppose that partners react at once on reaching the contact distance \(a\). Then \(c(a)=0\), hence \(\psi(a)=0\). At infinity the exponential is 1 and \(\psi=c_\infty\). Because \(d(e^{-r_c/r})/dr=(r_c/r^2)e^{-r_c/r}\), integration from \(a\) to infinity gives

\[
c_\infty=\frac{J}{4\pi D}\int_a^\infty\frac{e^{-r_c/r}}{r^2}\,dr=\frac{J}{4\pi D}\,\frac{1-e^{-r_c/a}}{r_c}.
\]

The rate coefficient is \(k=J/c_\infty\), so

\[
k=4\pi DR,\qquad R=\frac{r_c}{1-e^{-r_c/a}} .
\]

This is Debye's effective capture radius. Direct outward integration of the second-order radial equation, for \(r_c/a=5\), 2, 0.01 and \(-3\), reproduces it with a largest relative error of \(5\times10^{-8}\).

The negative value stands for repulsion, which changes the sign of \(v\) and hence of \(r_c\) throughout. With \(r_c\) again denoting the positive length,

\[
R_{\rm rep}=\frac{r_c}{e^{r_c/a}-1}=R\,e^{-r_c/a}.
\]

At \(r_c=a\) the attractive radius is \(1.582a\) and the repulsive one \(0.582a\). At \(r_c=10a\) they are \(10.0005a\) and \(4.5\times10^{-4}a\). Once \(r_c\) is several times \(a\), the attractive radius grows in proportion to \(r_c\), whereas the repulsive one falls nearly exponentially.

For weak attraction, expand \(1-e^{-x}=x-x^2/2+\dots\) with \(x=r_c/a\). This gives \(R=a+r_c/2+\dots\), which returns the neutral result as \(r_c\to0\). For \(r_c\gg a\) the exponential vanishes and \(R\to r_c\), the point sink of the opening. For unit charges, the mobilities \(\mu_i=eD_i/kT\) then give

\[
k\to4\pi D\,\frac{e^2}{4\pi\varepsilon kT}=\frac{e(\mu_1+\mu_2)}{\varepsilon},
\]

which is the Langevin rate coefficient. It contains neither the contact distance nor, at given mobilities and permittivity, the temperature.

The concentration profile shows how the two limits join. Integrating \(d\psi/dr\) from \(a\) to \(r\), inserting \(J=4\pi DRc_\infty\), and multiplying by \(e^{r_c/r}\) gives

\[
\frac{c(r)}{c_\infty}=\frac{1-e^{r_c/r-r_c/a}}{1-e^{-r_c/a}} .
\]

Its slope obeys

\[
r^2\frac{dc}{dr}=R\,c_\infty\,e^{r_c/r-r_c/a}>0 .
\]

The concentration thus rises steadily from zero at contact to \(c_\infty\). The attraction does not heap up defects around a perfect sink, as it would in equilibrium, where \(c=c_\infty e^{r_c/r}\). Dividing the slope equation by \(Rc_\infty\) shows that diffusion carries the fraction \(e^{r_c/r-r_c/a}\) of the current. This fraction is 1 at contact, where \(c=0\) and there is nothing to drift, and falls to \(e^{-r_c/a}\) far away.

The integral for \(c_\infty\) can also be read as a sum of resistances in series, one for each shell, with total \(1/R\). The share lying beyond a radius \(r\) is

\[
\frac{1-e^{-r_c/r}}{1-e^{-r_c/a}} .
\]

When \(a\ll r_c\) the denominator is close to 1, and half of the resistance lies beyond \(r=r_c/\ln2\approx1.44\,r_c\). The slow part of capture is then the approach from outside, not the last few hops.

This makes it possible to judge an imperfect contact reaction. Let the reaction have a velocity \(\kappa\), so that \(J=4\pi a^2\kappa\,c(a)\). Now \(\psi(a)=c(a)e^{-r_c/a}\) is not zero, and the integration gives \(c_\infty-\psi(a)=J/(4\pi DR)\). Hence

\[
c_\infty=\frac{J}{4\pi D}\left(\frac1R+\frac{D\,e^{-r_c/a}}{a^2\kappa}\right),
\]

and the bracket is the reciprocal of the new capture radius. A slow reaction lets defects accumulate in the well, which raises the contact concentration and speeds up the reaction. That is the origin of the factor \(e^{-r_c/a}\), which weakens the effect of the contact step.

As an example, consider hydrogen in lightly magnesium-doped p-type GaN. A mobile H\(^+\) is captured by an ionized acceptor Mg\(^-\), which is fixed, so \(D\) belongs to hydrogen alone. The material inputs are rough typical values. The temperature is 450 K, a hot junction in a power device, and the relative permittivity is 9.8. The contact distance and the hop length are both 0.3 nm. With \(kT=0.03878\) eV and \(e^2/(4\pi\varepsilon_0)\approx1.44\) eV nm,

\[
r_c\approx\frac{1.44}{9.8\times0.03878}\ \text{nm}\approx3.79\ \text{nm},\qquad \frac{r_c}{a}\approx12.6 .
\]

Since \(e^{-12.63}=3.3\times10^{-6}\), Debye's denominator is 1 for practical purposes and \(R=3.79\) nm, nearly thirteen times the radius of a neutral sink of the same size. The poorly known contact distance hardly matters. With all else fixed, doubling it to 0.6 nm raises \(R\) by 0.2%, and \(a=1.0\) nm gives 3.88 nm. Half of the resistance lies beyond 5.5 nm.

For the rate, take a diffusion prefactor of \(10^{-3}\) cm\(^2\)/s and a migration energy of 0.7 eV:

\[
D=10^{-3}\,e^{-0.7/0.03878}\ \text{cm}^2/\text{s}\approx1.45\times10^{-11}\ \text{cm}^2/\text{s},
\]

\[
k=4\pi(1.45\times10^{-11})(3.79\times10^{-7})\ \text{cm}^3/\text{s}\approx6.9\times10^{-17}\ \text{cm}^3/\text{s}.
\]

Only ionized acceptors attract hydrogen in this way. For a Mg density \(N=10^{16}\) cm\(^{-3}\), neglecting compensation, their density equals the hole density \(p\), which follows from

\[
\frac{p^2}{N-p}=\frac{N_v}{4}\,e^{-E_a/kT}.
\]

Here 4 is the acceptor degeneracy, \(E_a=0.2\) eV is the acceptor level, and \(N_v=8.5\times10^{19}\) cm\(^{-3}\) is the valence-band density of states for a hole mass of 1.5 electron masses. The solution is \(p=9.3\times10^{15}\) cm\(^{-3}\), or 93% ionization. In a real layer, residual donors can be comparable with so light a doping. They lower the hole density, and so weaken the screening by holes, but they raise the ionized fraction of the acceptors. The density of charged sinks therefore changes by less than 10%. An acceptor can gain and lose its hole many times while hydrogen approaches, so treating \(p\) as the density of permanently charged sinks is a good approximation only because nearly all acceptors are ionized. The mean capture time of one hydrogen is \(1/(kp)\approx1.6\) s. This time is far less certain than \(R\): a change of 0.1 eV in the migration energy alone multiplies or divides it by \(e^{0.1/0.03878}\approx13\).

The steady rate applies if the profile settles much faster than hydrogen is consumed. The settling time is of order \(R^2/D\approx0.01\) s, and the capture spheres fill only 0.2% of the volume. The late approach to the steady rate depends on the starting distribution. For \(r\gg r_c\) the steady profile is

\[
\frac{c}{c_\infty}\approx1-\frac{r_c}{r}\,\frac{e^{-r_c/a}}{1-e^{-r_c/a}}=1-\frac{R-r_c}{r}.
\]

A uniform start exceeds it by \(Ac_\infty/r\) with \(A=R-r_c\). A start from the Boltzmann distribution, \(c_\infty e^{r_c/r}\approx c_\infty(1+r_c/r)\), exceeds it by the same form with \(A=R\). To leading order the excess \(\delta\) diffuses freely at large \(r\), so \(r\delta\) obeys the one-dimensional diffusion equation. It starts at \(Ac_\infty\) and, seen on the scale \(\sqrt{Dt}\gg R\), vanishes at the origin. Therefore

\[
\delta=\frac{Ac_\infty}{r}\,\mathrm{erf}\!\left(\frac{r}{\sqrt{4Dt}}\right)\to\frac{Ac_\infty}{\sqrt{\pi Dt}}\qquad(r\ll\sqrt{4Dt}),
\]

because \(\mathrm{erf}\,z\approx2z/\sqrt\pi\) for small \(z\). The sink sees a background raised by this amount, and its rate exceeds the steady one by the fraction \(A/\sqrt{\pi Dt}\). A numerical solution of the time-dependent equation with \(a=D=r_c=1\) at \(t=3.18\times10^5\) gives excesses of about \(5.82\times10^{-4}\) for the uniform start and \(1.58\times10^{-3}\) for the Boltzmann start. The formula agrees with both to about 0.1%, which is also the size of the numerical error. With the GaN inputs, at the capture time of 1.6 s, the formula gives an excess of about 4.5% for the Boltzmann start. For the uniform start \(R-r_c\) is only about \(10^{-5}\) nm, and the formula gives a negligible excess. By then, however, \(\sqrt{Dt}\approx48\) nm, which is no smaller than the screening length found below. The negligible value is therefore a property of the unscreened model and not a prediction for the real layer.

The strongest restriction on the formula is the word unscreened. For any central potential that vanishes at infinity, the same integration with \(\psi=c\,e^{v}\) gives

\[
\frac1R=\int_a^\infty\frac{e^{v(r)}}{r^2}\,dr .
\]

Screening by holes can be estimated with \(v=-(r_c/r)e^{-r/\lambda}\) and \(\lambda=\sqrt{\varepsilon kT/(e^2p)}\). This linear form is not accurate where the energy exceeds \(kT\), so it gives the size of the effect and no more. In the light layer \(\lambda=48\) nm, and \(R\) falls by about 7%, to 3.5 nm. The size of the loss follows from \(v\approx-r_c/r+r_c/\lambda\) for \(r\ll\lambda\): the resistance of each shell there rises by the factor \(e^{r_c/\lambda}\approx1.08\), and that of shells farther out by less.

Heavier doping strengthens the screening. At a Mg density of \(10^{19}\) cm\(^{-3}\) and the same temperature the model gives \(p\approx1.0\times10^{18}\) cm\(^{-3}\) and \(\lambda=4.5\) nm, comparable with \(r_c\). The estimated radius drops to about 2.4 nm, 37% below Debye's value, so the unscreened formula should not be used there. This estimate counts only free holes. Most acceptors are neutral in this layer, and their ionization also responds to the potential, which shortens the screening length and lowers \(R\) further. The pair picture itself is strained here: spheres of radius \(r_c\) around the ionized acceptors fill about a quarter of the volume, and with only about 10% ionization \(p\) no longer counts permanently charged sinks. The value 2.4 nm shows the trend and no more. An external electric field would seem to be a further restriction. A field of \(kT/(er_c)=0.10\) MV/cm changes the energy by \(kT\) over one Onsager radius. A one-sided junction in the light layer, with 3 V across it, has the peak field \(\sqrt{2eN(3\ \text{V})/\varepsilon}=0.11\) MV/cm, and reverse bias raises it. Yet a uniform field has no divergence. By the argument of the opening, a uniform concentration around a point sink therefore stays steady, and the field adds no net flow through a closed surface. For \(r_c\gg a\) the rate coefficient keeps its value as long as the field is weak beside the attraction at contact, \(kTr_c/(ea^2)\). This field is 16 MV/cm for \(a=0.3\) nm but only 1.5 MV/cm for \(a=1.0\) nm, so in strong fields the contact distance does matter. A depletion region differs in other ways: it has almost no holes, its acceptors are all ionized, and the field sweeps hydrogen through it. The capture time found above therefore describes neutral material.

Captured hydrogen can also escape. In equilibrium an acceptor is occupied rather than empty in the ratio \((n/N_s)e^{E_b/kT}\), where \(n\) is the density of free hydrogen, \(N_s\) the density of its sites and \(E_b\) the total binding energy. Balancing capture \(kn\) on an empty acceptor against release from an occupied one gives the release rate \(kN_s e^{-E_b/kT}\). Relative to the capture rate \(kp\) of a free hydrogen this is

\[
\frac{N_s}{p}\,e^{-E_b/kT}=\frac{4.4\times10^{22}}{9.3\times10^{15}}\,e^{-0.7/0.03878}\approx0.07
\]

for a rough binding energy of 0.7 eV. With this value release is a modest correction at 450 K, but a binding energy 0.1 eV lower would make it comparable with capture. The exponential makes it grow quickly with temperature, and in a hot anneal capture alone would not describe the kinetics.

Three further points concern the crystal axis, the hop length and the contact reaction. GaN is uniaxial. As illustrative inputs, take relative permittivities of 9.5 across the axis and 10.4 along it. The potential of a point charge then corresponds to an effective permittivity of 9.5 on the axis and \(\sqrt{9.5\times10.4}=9.94\) in the plane, with intermediate values between. The steady rate coefficient is the minimum of \(\int D\,e^{-v}|\nabla\psi|^2d^3r\) over functions that are 0 at contact and 1 at infinity: stationarity reproduces the steady equation, and the divergence theorem turns the minimum value into the current. Deepening the potential anywhere raises the integrand and cannot lower the minimum. For isotropic diffusion the capture radius therefore lies between the two isotropic values, 3.74 and 3.91 nm. Anisotropic diffusion is not covered by these bounds and can change the rate more.

The continuum picture is doubtful where one hop changes the energy by \(kT\), that is, inside \(r=\sqrt{r_c d}\approx1.07\) nm for a hop length \(d=0.3\) nm. The computed profile, which reaches 84% of \(c_\infty\) at 0.35 nm, has no literal meaning on that scale. Only 2.9% of the resistance lies inside 1.07 nm, however. That radius uses the local slope of the potential; a full inward hop changes the energy by \(kT\) already at 1.23 nm, and the share inside that radius is still under 5%. Consider a simple cubic network with this hop length and capture at the central site and its six neighbours. Let the Coulomb energy difference \(\Delta V\) between two sites multiply the hopping rate by \(e^{-\Delta V/2kT}\), so that forward and backward hops share the bias equally. This gives \(R=3.80\) nm, about 0.3% above the continuum value (0.35% for a box of half-width 12 hops, 0.34% for larger boxes). The close agreement belongs to this rule: if downhill hops are not accelerated, \(R\) is several percent smaller. The true interstitial network of GaN is different, so this tests the effect of the hop length and not the crystal structure.

Finally, let the contact reaction have an extra barrier \(E\), with \(\kappa=(D/d)e^{-E/kT}\). The rate is halved when the contact resistance equals \(1/R\), that is, when \((d/a^2)e^{-r_c/a}e^{E/kT}=1/R\). Solving for the barrier,

\[
E=kT\left[\frac{r_c}{a}-\ln\frac{Rd}{a^2}\right]\approx0.03878\,(12.63-2.54)\ \text{eV}\approx0.39\ \text{eV}.
\]

With these inputs, a barrier well below 0.39 eV leaves the capture rate nearly unchanged, and one well above it makes the contact reaction the slow step. Unlike \(R\), this threshold depends strongly on the contact distance: for \(a=0.6\) nm the same formula gives only 0.20 eV. The numerical output below lists the inputs and the main results.

## Numbers as computed

```
Largest relative error of R, ODE against formula: 4.7e-08
Transient test, a=D=rc=1: R = 1.5820, t = 3.183e+05
  uniform start: excess 5.815e-04, law 5.820e-04
  Boltzmann start: excess 1.583e-03, law 1.582e-03
rc/a =  0.1: R/a attract 1.0508, repel 9.508e-01
rc/a =  1.0: R/a attract 1.5820, repel 5.820e-01
rc/a =  3.0: R/a attract 3.1572, repel 1.572e-01
rc/a = 10.0: R/a attract 10.0005, repel 4.540e-04
Inputs: T = 450 K, eps_r = 9.8, a = 0.3 nm, hop = 0.3 nm
Inputs: Mg density 1e+16 cm^-3, heavy layer 1e+19 cm^-3
Inputs: D prefactor 1e-03 cm^2/s, migration 0.7 eV
Inputs: acceptor level 0.2 eV, hole mass 1.5 m_e
Inputs: H binding 0.7 eV, H site density 4.4e+22 cm^-3
Thermal energy kT = 0.03878 eV
Onsager radius rc = 3.7891 nm
rc/a = 12.630, exp(-rc/a) = 3.271e-06
Debye capture radius R = 3.7891 nm, R/a = 12.63
  R for a = 0.2 nm: 3.7891 nm
  R for a = 0.6 nm: 3.7960 nm
  R for a = 1.0 nm: 3.8768 nm
c/c_inf at r = 0.35 nm: 0.8354
c/c_inf at r = 0.60 nm: 0.998195
Half of the resistance lies beyond r = 5.467 nm
Diffusion coefficient D = 1.447e-11 cm^2/s
Mobility = 3.730e-10 cm^2/Vs
Rate coefficient k = 6.888e-17 cm^3/s
Langevin value e*mobility/eps = 6.888e-17 cm^3/s
Valence-band density of states = 8.47e+19 cm^-3
Ionized Mg = holes = 9.292e+15 cm^-3 (92.9%)
Capture time = 1.562 s
Screening length, light layer = 47.5 nm
  screened R = 3.532 nm, change -6.8%
Heavy layer: holes 1.04e+18 cm^-3, length 4.48 nm
  screened R = 2.370 nm, change -37.5%
Anisotropy inputs: eps_perp = 9.5, eps_par = 10.4
  potential permittivity: axis 9.5, plane 9.94
  bounds on R: 3.736 to 3.909 nm
Hopping network R = 3.8024 nm, +0.35%
One hop changes energy by kT at r = 1.066 nm
  resistance share inside that radius = 2.86%
Extra contact barrier that halves the rate = 0.391 eV
Release rate / capture rate = 0.069
Settling time R^2/D = 9.93e-03 s
Volume fraction of capture spheres = 2.12e-03
Field scale kT/(e*rc) = 0.102 MV/cm
Junction peak field at 3.0 V = 0.105 MV/cm
```
